# Configuration-Average Breit Energy for jj Subshells: a numerical check

```python
"""Configuration-average Breit energy of jj subshells (Hartree atomic units).

Result under test, for subshells a with q_a electrons and N_a = 2 j_a + 1:
  E = sum_a q_a(q_a-1)/2 * N_a/(N_a-1) * T_aa + sum_{a<b} q_a q_b T_ab
T_ab = minus the exchange element <ab|B|ba> averaged over m_a and m_b,
B    = zero-frequency Breit operator.
T_ab = sum_J (3j symbol)^2 * factor_J * radial_J, where multipoles J with
l_a+l_b+J odd are magnetic and those with l_a+l_b+J even are electric.
Orbitals: (1/r) (i P chi_kappa ; Q chi_-kappa), P and Q real.
The reduction is tested on smooth Gaussian radial functions, for which every
matrix element is also found from explicit spinors and Fourier transforms.
"""
import itertools
from collections import namedtuple
from functools import lru_cache
from math import factorial, pi, sqrt
import numpy as np
from scipy.constants import fine_structure, physical_constants
from scipy.integrate import simpson
from scipy.special import lpmv, spherical_jn
from sympy import Rational
from sympy.physics.wigner import wigner_3j

Orbital = namedtuple("Orbital", "label kappa P Q rmax")
Term = namedtuple("Term", "J kind threej2 factor radial breit gaunt")
ALPHA = fine_structure
C = 1 / ALPHA
HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def gauss(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def squared_map(n, top):
    """Nodes on [0, top], denser near zero."""
    x, w = gauss(n, 0, 1)
    return top * x**2, 2 * top * x * w


def l_of(kappa):
    return kappa if kappa > 0 else -kappa - 1


def size(kappa):
    return 2 * abs(kappa)


@lru_cache(maxsize=None)
def threej_squared(ka, J, kb):
    ja, jb = Rational(size(ka) - 1, 2), Rational(size(kb) - 1, 2)
    half = Rational(1, 2)
    return wigner_3j(ja, J, jb, half, 0, -half) ** 2


# ---------- derived formula: radial integrals and multipole terms ----------
T_NODES, T_WEIGHTS = squared_map(80, 1.0)


def ordered(inner, outer, kernel, rmax):
    """Integral over r < r' of inner(r) outer(r') kernel(r/r') / r'."""
    r, w = squared_map(120, rmax)
    inside = inner(r[:, None] * T_NODES[None, :]) @ (T_WEIGHTS * kernel(T_NODES))
    return float(np.sum(w * outer(r) * inside))


def slater(f, L, rmax):
    """Double integral of f(r) f(r') r_<^L / r_>^(L+1)."""
    return 2 * ordered(f, f, lambda t: t**L, rmax)


def multipoles(a, b):
    terms = []
    delta = b.kappa - a.kappa
    rmax = max(a.rmax, b.rmax)

    def S(r):
        return a.P(r) * b.Q(r) + a.Q(r) * b.P(r)

    def D(r):
        return a.P(r) * b.Q(r) - a.Q(r) * b.P(r)

    low = abs(abs(a.kappa) - abs(b.kappa))
    for J in range(low, abs(a.kappa) + abs(b.kappa)):
        tj2 = threej_squared(a.kappa, J, b.kappa)
        if (l_of(a.kappa) + l_of(b.kappa) + J) % 2:
            if J == 0:
                continue
            factor = Rational((a.kappa + b.kappa) ** 2, J * (J + 1))
            radial = slater(S, J, rmax)
            value = float(tj2 * factor) * radial
            terms.append(Term(J, "magnetic", tj2, factor, radial, value, value))
        elif J == 0:
            gaunt = float(tj2) * slater(D, 1, rmax) / 3
            terms.append(Term(0, "electric", tj2, Rational(0), 0.0, 0.0, gaunt))
        else:
            def U(r):
                return D(r) + delta * S(r) / J

            def W(r):
                return D(r) - delta * S(r) / (J + 1)

            uu = slater(U, J - 1, rmax) / (2 * J - 1)
            ww = slater(W, J + 1, rmax) / (2 * J + 3)
            cross = ordered(U, W, lambda t: t**(J - 1) - t**(J + 1), rmax)
            factor = Rational(J * (J + 1), 2 * J + 1)
            radial = uu + ww + cross
            terms.append(Term(J, "electric", tj2, factor, radial,
                              float(tj2 * factor) * radial,
                              float(tj2) * (J * uu + (J + 1) * ww)))
    return terms


def pair_weight(i, j, occupation, orbitals):
    if i != j:
        return occupation[i] * occupation[j]
    N, q = size(orbitals[i].kappa), occupation[i]
    return q * (q - 1) / 2 * N / (N - 1)


def formula_energy(occupation, orbitals, T):
    return sum(pair_weight(i, j, occupation, orbitals) * T[i, j] for i, j in T)


def pair_tables(orbitals):
    pairs = itertools.combinations_with_replacement(range(len(orbitals)), 2)
    terms = {(i, j): multipoles(orbitals[i], orbitals[j]) for i, j in pairs}
    breit = {p: sum(t.breit for t in ts) for p, ts in terms.items()}
    gaunt = {p: sum(t.gaunt for t in ts) for p, ts in terms.items()}
    return terms, breit, gaunt


# ---------- explicit spinors ----------
def harmonic(l, m, x, phi):
    k = abs(m)
    if k > l:
        return np.zeros(np.shape(x), dtype=complex)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - k) / factorial(l + k))
    y = norm * lpmv(k, l, x) * np.exp(1j * k * phi)
    return y if m >= 0 else (-1) ** k * np.conj(y)


def spinor(kappa, twice_m, x, phi):
    l, m = l_of(kappa), twice_m / 2
    plus = sqrt((l + m + 0.5) / (2 * l + 1))
    minus = sqrt((l - m + 0.5) / (2 * l + 1))
    up, down = (plus, minus) if kappa < 0 else (-minus, plus)
    return np.array([up * harmonic(l, (twice_m - 1) // 2, x, phi),
                     down * harmonic(l, (twice_m + 1) // 2, x, phi)])


def sigma(component, s):
    if component == 0:
        return np.array([s[1], s[0]])
    if component == 1:
        return np.array([-1j * s[1], 1j * s[0]])
    return np.array([s[0], -s[1]])


# ---------- test: Fourier form of the Breit kernel ----------
# zz component averaged over an anisotropic Gaussian distribution of r12
u, wu = gauss(60, -1, 1)
s_width, t_width = 1.0, 2.0
A = (1 - u**2) / s_width**2 + u**2 / t_width**2
B = (1 - u**2) * s_width**2 + u**2 * t_width**2
density_norm = 1 / ((2 * pi) ** 1.5 * s_width**2 * t_width)
real_space = 2 * pi * density_norm * np.sum(wu * 0.5 * (1 + u**2) / A)
fourier_space = np.sum(wu * (1 - u**2) * np.sqrt(pi / (2 * B))) / pi
assert abs(real_space - fourier_space) < 1e-10

# ---------- test: angular identities and sums over magnetic numbers ----------
x, wx = gauss(40, -1, 1)
sin = np.sqrt(1 - x**2)
angular_error = 0.0
for ka, kb, J in itertools.product((-2, -1, 1, 2), (-2, -1, 1, 2), range(4)):
    legendre = np.polynomial.legendre.Legendre.basis(J)
    norm = sqrt((2 * J + 1) / (4 * pi))
    Y, dY = norm * legendre(x), -norm * sin * legendre.deriv()(x)
    sum_even = sum_odd = 0.0
    top = min(size(ka), size(kb)) - 1
    for tm in range(-top, top + 1, 2):
        bra = np.conj(spinor(ka, tm, x, 0.0))
        ket, flipped = spinor(kb, tm, x, 0.0), spinor(-kb, tm, x, 0.0)

        def element(f, s):
            return 2 * pi * np.sum(wx * f * np.sum(bra * s, axis=0))

        sx, sy, sz = (sigma(c, flipped) for c in range(3))
        same, other = element(Y, ket), element(Y, flipped)
        errors = (element(Y, sin * sx + x * sz) + same,
                  element(dY, x * sx - sin * sz) - (ka - kb) * same,
                  element(dY, sy) + 1j * (ka + kb) * other)
        angular_error = max(angular_error, *(abs(e) for e in errors))
        sum_even += abs(same) ** 2
        sum_odd += abs(other) ** 2
    expected = size(ka) * size(kb) * float(threej_squared(ka, J, kb)) / (4 * pi)
    odd = (l_of(ka) + l_of(kb) + J) % 2
    angular_error = max(angular_error, abs(sum_even - (0 if odd else expected)),
                        abs(sum_odd - (expected if odd else 0)))
assert angular_error < 1e-11

# ---------- test: Bessel integral behind the electric cross term ----------
# cut at k = 2000; the oscillating tail left out is below 1e-6
k = np.linspace(0, 2000, 400001)
bessel_error = 0.0
for J, (r1, r2) in itertools.product((1, 2), ((0.7, 1.1), (1.1, 0.7))):
    product = spherical_jn(J - 1, k * r1) * spherical_jn(J + 1, k * r2)
    closed = 0.0
    if r1 < r2:
        closed = pi / 4 * (r1**(J - 1) / r2**J - r1**(J + 1) / r2**(J + 2))
    bessel_error = max(bessel_error, abs(simpson(product, x=k) - closed))
assert bessel_error < 3e-6


# ---------- test: whole configurations, determinant by determinant ----------
def gaussian_orbital(label, kappa, a, b, ratio):
    la, lb = l_of(kappa), l_of(-kappa)
    r, w = squared_map(120, 9.0)
    raw = (r**(la + 1) * np.exp(-a * r**2)) ** 2
    raw = raw + (ratio * r**(lb + 1) * np.exp(-b * r**2)) ** 2
    n = 1 / sqrt(np.sum(w * raw))
    return Orbital(label, kappa,
                   lambda r: n * r**(la + 1) * np.exp(-a * r**2),
                   lambda r: n * ratio * r**(lb + 1) * np.exp(-b * r**2), 9.0)


r, w = squared_map(120, 9.0)
# the lower component of the second s orbital is chosen to make it orthogonal;
# it carries most of the norm there, as it does in p3/2, so these two model
# orbitals are not physical electron spinors
large = np.sum(w * r**2 * np.exp(-1.3 * r**2))
small = np.sum(w * r**4 * np.exp(-1.3 * r**2))
model = [gaussian_orbital("s", -1, 0.5, 0.7, 0.5),
         gaussian_orbital("s'", -1, 0.8, 0.6, -large / (0.5 * small)),
         gaussian_orbital("p1/2", 1, 0.6, 0.9, 0.5),
         gaussian_orbital("p3/2", -2, 0.7, 0.5, 0.5)]
overlap = np.sum(w * (model[0].P(r) * model[1].P(r) + model[0].Q(r) * model[1].Q(r)))
assert abs(overlap) < 1e-12

step = 0.3
axis = (np.arange(40) - 19.5) * step
gx, gy, gz = np.meshgrid(axis, axis, axis, indexing="ij")
gr = np.sqrt(gx**2 + gy**2 + gz**2)
gphi = np.arctan2(gy, gx)
upper, lower, members = [], [], []
for orb in model:
    first = len(upper)
    for tm in range(1 - size(orb.kappa), size(orb.kappa), 2):
        upper.append(1j * orb.P(gr) / gr * spinor(orb.kappa, tm, gz / gr, gphi))
        lower.append(orb.Q(gr) / gr * spinor(-orb.kappa, tm, gz / gr, gphi))
    members.append(list(range(first, len(upper))))
upper, lower = np.array(upper), np.array(lower)
count = len(upper)

# wave vectors lie in the xz plane, so y is summed first
current = np.empty((count, count, 3, 40 * 40), dtype=complex)
for comp in range(3):
    su = np.array([sigma(comp, s) for s in upper])
    sl = np.array([sigma(comp, s) for s in lower])
    for i in range(count):
        for j in range(count):
            dens = np.sum(upper[i].conj() * sl[j] + lower[i].conj() * su[j], axis=0)
            current[i, j, comp] = dens.sum(axis=1).ravel() * step**3

kn, kw = gauss(40, 0, 10)
un, uw = gauss(10, -1, 1)
kk, uu = (g.ravel() for g in np.meshgrid(kn, un, indexing="ij"))
weight = np.outer(kw, uw).ravel() / pi
sine = np.sqrt(1 - uu**2)
plane_x, plane_z = (g.ravel() for g in np.meshgrid(axis, axis, indexing="ij"))
phase = np.exp(-1j * (np.outer(plane_x, kk * sine) + np.outer(plane_z, kk * uu)))
jk = (current.reshape(-1, 1600) @ phase).reshape(count, count, 3, -1)
along = sine * jk[:, :, 0] + uu * jk[:, :, 2]
diag = np.arange(count)
jd, ad = jk[diag, diag], along[diag, diag]

gaunt_exchange = -np.einsum("ijcq,q->ij", np.abs(jk) ** 2, weight)
breit_exchange = gaunt_exchange + np.einsum("ijq,q->ij", np.abs(along) ** 2, weight)
gaunt_direct = -np.einsum("icq,jcq,q->ij", jd, jd.conj(), weight).real
breit_direct = gaunt_direct + np.einsum("iq,jq,q->ij", ad, ad.conj(), weight).real

_, model_breit, model_gaunt = pair_tables(model)
exchange_error = direct_sum = 0.0
for (i, j), value in model_breit.items():
    block = np.ix_(members[i], members[j])
    exchange_error = max(exchange_error,
                         abs(-breit_exchange[block].mean() - value),
                         abs(-gaunt_exchange[block].mean() - model_gaunt[i, j]))
    direct_sum = max(direct_sum, abs(breit_direct[block].sum()),
                     abs(gaunt_direct[block].sum()))
    assert value > 0
assert exchange_error < 1e-7
assert direct_sum < 1e-8


def determinant_energies(occupation, pair_energy):
    choices = [itertools.combinations(m, q) for m, q in zip(members, occupation)]
    result = []
    for choice in itertools.product(*choices):
        occupied = [s for group in choice for s in group]
        result.append(sum(pair_energy[i, j]
                          for i, j in itertools.combinations(occupied, 2)))
    return np.array(result)


average_error = 0.0
for occupation in ((0, 0, 0, 2), (0, 0, 0, 3), (2, 1, 1, 2), (1, 1, 2, 3)):
    for direct, exchange, table in (
            (breit_direct, breit_exchange, model_breit),
            (gaunt_direct, gaunt_exchange, model_gaunt)):
        mean = determinant_energies(occupation, direct - exchange).mean()
        law = formula_energy(occupation, model, table)
        average_error = max(average_error, abs(mean / law - 1))
assert average_error < 1e-6
two_p = determinant_energies((0, 0, 0, 2), breit_direct - breit_exchange)
two_p_direct = determinant_energies((0, 0, 0, 2), breit_direct).mean()
two_p_exchange = determinant_energies((0, 0, 0, 2), -breit_exchange).mean()


# ---------- worked example: hydrogenic Dirac orbitals ----------
def hydrogenic(label, n, kappa, Z):
    """Exact bound orbital: r^gamma exp(-lam r) times a short polynomial."""
    nr = n - abs(kappa)
    gamma = sqrt(kappa**2 - (Z * ALPHA) ** 2)
    energy = C**2 / sqrt(1 + (Z * ALPHA / (nr + gamma)) ** 2)
    lam = sqrt(C**4 - energy**2) / C
    rows = np.zeros((2 * (nr + 2), 2 * (nr + 1)))
    for i in range(nr + 2):
        if i <= nr:
            rows[2 * i, 2 * i:2 * i + 2] = -Z, C * (gamma + i - kappa)
            rows[2 * i + 1, 2 * i:2 * i + 2] = -C * (gamma + i + kappa), -Z
        if i > 0:
            rows[2 * i, 2 * i - 2:2 * i] = C**2 - energy, -C * lam
            rows[2 * i + 1, 2 * i - 2:2 * i] = C * lam, -(C**2 + energy)
    _, singular, vectors = np.linalg.svd(rows)
    assert singular[-1] < 1e-9 * singular[0]
    p, q = vectors[-1][0::2], vectors[-1][1::2]
    rmax = 50.0 / Z

    def radial(coefficients, r):
        poly = sum(c * r**i for i, c in enumerate(coefficients))
        return r**gamma * np.exp(-lam * r) * poly

    r, w = squared_map(120, rmax)
    n2 = np.sum(w * (radial(p, r) ** 2 + radial(q, r) ** 2))
    p, q = p / sqrt(n2), q / sqrt(n2)
    # virial theorem of the Dirac-Coulomb problem
    beta = np.sum(w * (radial(p, r) ** 2 - radial(q, r) ** 2))
    assert abs(beta - energy / C**2) < 1e-9
    return Orbital(label, kappa, lambda r: radial(p, r),
                   lambda r: radial(q, r), rmax)


Z = 20
atom = [hydrogenic("1s", 1, -1, Z), hydrogenic("2s", 2, -1, Z),
        hydrogenic("2p1/2", 2, 1, Z), hydrogenic("2p3/2", 2, -2, Z)]
occupation = (2, 2, 1, 2)
terms, breit, gaunt = pair_tables(atom)
total = formula_energy(occupation, atom, breit)
gaunt_total = formula_energy(occupation, atom, gaunt)
unweighted = sum((occupation[i] * (occupation[i] - 1) / 2 if i == j
                  else occupation[i] * occupation[j]) * T
                 for (i, j), T in breit.items())

light = hydrogenic("1s", 1, -1, 1)
light_ratio = 2 * sum(t.breit for t in multipoles(light, light)) / (ALPHA**2 / 4)
heavy_ratio = 2 * breit[0, 0] / (ALPHA**2 * Z**3 / 4)
assert abs(light_ratio - 1) < 1e-3
assert all(T > 0 for T in breit.values())

print(f"Breit kernel, real space / Fourier: {real_space:.10f} / {fourier_space:.10f}")
print(f"largest error, angular identities and m sums: {angular_error:.1e}")
print(f"largest error, Bessel integral: {bessel_error:.1e}")
print(f"largest error, m-averaged exchange: {exchange_error:.1e} hartree")
print(f"largest direct sum over all m, m': {direct_sum:.1e} hartree")
print(f"largest relative error, determinant averages: {average_error:.1e}")
print("Gaussian model, two electrons in p3/2 (hartree):")
print(f"  number of determinants: {len(two_p)}")
print(f"  lowest, highest determinant: {two_p.min():.6f}, {two_p.max():.6f}")
print(f"  average: {two_p.mean():.6f}, T: {model_breit[3, 3]:.6f}")
print(f"  direct, exchange parts: {two_p_direct:.6f}, {two_p_exchange:.6f}")
print(f"hydrogenic example: Z = {Z}, 1/alpha = {C:.6f}")
print("occupations:", ", ".join(f"{o.label}: {q}" for o, q in zip(atom, occupation)))
print("pair, J, type, 3j squared, factor, radial integral (hartree)")
for (i, j), ts in terms.items():
    for t in ts:
        if abs(t.breit) > 1e-14:
            print(f"  {atom[i].label}-{atom[j].label} J={t.J} {t.kind} "
                  f"{t.threej2} {t.factor} {t.radial:.6e}")
print("pair, T (hartree), weight, contribution (hartree)")
for (i, j), T in breit.items():
    factor = pair_weight(i, j, occupation, atom)
    print(f"  {atom[i].label}-{atom[j].label} {T:.6e} {factor:.6f} {factor * T:.6e}")
print(f"total Breit energy: {total:.6f} hartree = {total * HARTREE_EV:.4f} eV")
print(f"Gaunt part alone: {gaunt_total:.6f} hartree")
print(f"retardation part: {total - gaunt_total:.6e} hartree")
print(f"total without N/(N-1): {unweighted:.6f} hartree")
print(f"1s2 energy / (alpha^2 Z^3/4), Z=1: {light_ratio:.6f}")
print(f"1s2 energy / (alpha^2 Z^3/4), Z={Z}: {heavy_ratio:.6f}")
print("done: every assertion held")
```

Output:

```
Breit kernel, real space / Fourier: 0.4418181996 / 0.4418181996
largest error, angular identities and m sums: 1.9e-14
largest error, Bessel integral: 3.9e-07
largest error, m-averaged exchange: 3.1e-15 hartree
largest direct sum over all m, m': 0.0e+00 hartree
largest relative error, determinant averages: 8.0e-15
Gaussian model, two electrons in p3/2 (hartree):
  number of determinants: 6
  lowest, highest determinant: 0.045190, 0.135569
  average: 0.075316, T: 0.056487
  direct, exchange parts: 0.020940, 0.054376
hydrogenic example: Z = 20, 1/alpha = 137.035999
occupations: 1s: 2, 2s: 2, 2p1/2: 1, 2p3/2: 2
pair, J, type, 3j squared, factor, radial integral (hartree)
  1s-1s J=1 magnetic 1/6 2 1.607739e-01
  1s-2s J=1 magnetic 1/6 2 1.592866e-02
  1s-2p1/2 J=1 electric 1/6 2/3 9.864965e-02
  1s-2p3/2 J=1 electric 1/6 2/3 3.323946e-02
  1s-2p3/2 J=2 magnetic 1/10 3/2 8.748911e-03
  2s-2s J=1 magnetic 1/6 2 3.176526e-03
  2s-2p1/2 J=1 electric 1/6 2/3 5.719198e-03
  2s-2p3/2 J=1 electric 1/6 2/3 6.980640e-03
  2s-2p3/2 J=2 magnetic 1/10 3/2 3.160832e-03
  2p1/2-2p1/2 J=1 magnetic 1/6 2 7.134789e-03
  2p1/2-2p3/2 J=1 magnetic 1/6 1/2 1.189637e-03
  2p1/2-2p3/2 J=2 electric 1/10 6/5 6.493370e-03
  2p3/2-2p3/2 J=1 magnetic 1/60 8 1.285087e-02
  2p3/2-2p3/2 J=3 magnetic 9/140 4/3 7.291397e-03
pair, T (hartree), weight, contribution (hartree)
  1s-1s 5.359130e-02 2.000000 1.071826e-01
  1s-2s 5.309552e-03 4.000000 2.123821e-02
  1s-2p1/2 1.096107e-02 2.000000 2.192214e-02
  1s-2p3/2 5.005610e-03 4.000000 2.002244e-02
  2s-2s 1.058842e-03 2.000000 2.117684e-03
  2s-2p1/2 6.354664e-04 2.000000 1.270933e-03
  2s-2p3/2 1.249751e-03 4.000000 4.999006e-03
  2p1/2-2p1/2 2.378263e-03 0.000000 0.000000e+00
  2p1/2-2p3/2 8.783408e-04 2.000000 1.756682e-03
  2p3/2-2p3/2 2.338426e-03 1.333333 3.117901e-03
total Breit energy: 0.183628 hartree = 4.9968 eV
Gaunt part alone: 0.198678 hartree
retardation part: -1.504996e-02 hartree
total without N/(N-1): 0.128198 hartree
1s2 energy / (alpha^2 Z^3/4), Z=1: 1.000016
1s2 energy / (alpha^2 Z^3/4), Z=20: 1.006384
done: every assertion held
```
